# Low-frequency noise of an ideal diode from two Poisson streams: a program that tests the result

```python
# Result under test: an ideal diode with I = I0*(exp(v)-1), v = qV/kT, has
# one-sided low-frequency current noise S = 2q(I+2*I0) = 2qI*coth(v/2)
# = 4kTG-2qI, where G = dI/dV. Thus S = 4kTG at V = 0 and S -> 2qI for v >> 1.
# I0: saturation current; q: elementary charge; k: Boltzmann constant;
# T: temperature; tau: minority lifetime; L: diffusion length; D: diffusivity.
# The lattice model uses q = kT = tau = 1 and one equilibrium carrier per site.
import numpy as np
from scipy import constants as const
from scipy.integrate import trapezoid
from scipy.linalg import solve_banded
from scipy.stats import binom, poisson


def lattice_diode(v, sites_per_length, omega=0.0, lengths=10):
    """Current, noise, response and gross-crossing noise from all events."""
    hop = float(sites_per_length**2)
    size = int(lengths * sites_per_length)
    band = np.zeros((3, size), dtype=complex)
    band[0, 1:] = -hop
    band[2, :-1] = -hop
    band[1] = 2 * hop + 1
    band[1, -1] = hop + 1          # reflecting far end
    inject = hop * np.exp(v)
    source = np.ones(size)
    source[0] += inject
    density = solve_banded((1, 1), band.real, source)
    exit_source = np.zeros(size, dtype=complex)
    exit_source[0] = hop
    shifted = band.copy()
    shifted[1] += 1j * omega
    # Transform of the time density for reaching the junction from each site
    ret = solve_banded((1, 1), shifted, exit_source)
    current = inject - hop * density[0]
    # Each event changes the expected later charge transfer by an amplitude
    power = (inject + hop * density[0]) * abs(1 - ret[0])**2
    power += np.sum((density + 1) * abs(ret)**2)
    power += hop * np.sum((density[:-1] + density[1:]) * abs(np.diff(ret))**2)
    response = inject * (1 - ret[0])
    gross = 2 * (inject + hop * density[0])
    return current, 2 * power, response, gross


# Noise law from elementary events, including a short base
for v in (-3.0, 0.5, 4.0):
    for lengths in (1, 10):
        current, noise, _, _ = lattice_diode(v, 100, lengths=lengths)
        assert np.isclose(noise, 2 * current / np.tanh(v / 2), rtol=1e-7)
step = 1e-3
slope = (lattice_diode(step, 100)[0] - lattice_diode(-step, 100)[0]) / (2 * step)
_, zero_noise, _, gross_noise = lattice_diode(0.0, 100)
assert np.isclose(zero_noise, 4 * slope, rtol=1e-5)

# Continuum saturation rate L/tau: the lattice error must halve with spacing
errors = []
for spacing_count in (100, 200):
    rate = lattice_diode(1.0, spacing_count)[0] / np.expm1(1.0)
    errors.append(abs(rate / spacing_count - 1))
assert errors[1] < 0.01 and abs(errors[0] / errors[1] - 2) < 0.1

# Finite frequency: event noise against response and diffusion formula
v_test, omega_test, count = 2.0, 3.0, 200
current, noise_w, response, _ = lattice_diode(v_test, count, omega_test)
assert np.isclose(noise_w, 4 * response.real - 2 * current, rtol=1e-7)
diffusion_noise = (4 * count * np.exp(v_test) * np.sqrt(1 + 1j * omega_test).real
                   - 2 * count * np.expm1(v_test))
assert abs(noise_w / diffusion_noise - 1) < 0.01

# Random selection from a Poisson number leaves a Poisson number
numbers = np.arange(100)
for kept in range(13):
    mixed = np.sum(poisson.pmf(numbers, 7) * binom.pmf(kept, numbers, 0.3))
    assert np.isclose(mixed, poisson.pmf(kept, 2.1), rtol=1e-9)

# Periodogram of two opposite streams made from exponential waiting times
rng = np.random.default_rng(12345)
bins, records, reverse_rate = 2048, 1000, 300.0
forward_rate = reverse_rate * np.exp(1.0)


def arrivals(rate):
    waits = rng.exponential(1 / rate, int(rate + 12 * np.sqrt(rate)))
    times = np.cumsum(waits)
    assert times[-1] > 1
    return np.bincount((times[times < 1] * bins).astype(int), minlength=bins)


spectrum = 0.0
for _ in range(records):
    charge = arrivals(forward_rate) - arrivals(reverse_rate)
    pulse = sum(np.roll(charge, shift) for shift in range(4)) / 4
    spectrum += np.mean(2 * abs(np.fft.rfft(pulse)[1:21])**2) / records
simulated_ratio = spectrum / (2 * (forward_rate + reverse_rate))
# 20000 exponential samples have a relative standard error near 0.7 percent
assert abs(simulated_ratio - 1) < 0.03

# Germanium example: rough typical parameters; lengths in cm inside the program
q, k = const.e, const.k
T, ni, ND, NA = 300.0, 2e13, 1e15, 1e18
mu_p, mu_n, tau, area, base = 1800.0, 3900.0, 10e-6, 1e-3, 0.05
gap, gap_slope, eps_r, Nc, break_field = 0.66, 4e-4, 16.0, 1e19, 0.1
mu_n_pside, tau_n = 2000.0, 1e-7
Vt = k * T / q
D = mu_p * Vt
L = np.sqrt(D * tau)
p0 = ni**2 / ND
I0 = q * area * p0 * D / L


def diode_current(V):
    return I0 * np.expm1(V / Vt)


def diode_noise(V):
    return 2 * q**2 * (I0 / q * np.exp(V / Vt) + I0 / q)


def conductance(V):
    dV = 1e-6
    return (diode_current(V + dV) - diode_current(V - dV)) / (2 * dV)


biases = (-0.10, 0.0, 0.025, 0.05, 0.10)
for V in biases:
    assert np.isclose(diode_noise(V), 4 * k * T * conductance(V)
                      - 2 * q * diode_current(V), rtol=1e-6)

# Depletion approximation on the lightly doped side, midgap traps of equal
# lifetimes; holes spilling over from the p+ side are left out. They narrow the
# layer and raise the peak field strongly.
eps = eps_r * const.epsilon_0 / 100
Vbi = Vt * np.log(NA * ND / ni**2)


def depletion(V):
    width = np.sqrt(2 * eps * (Vbi - V) / (q * ND))
    x = np.linspace(0, width, 8001)
    electrons = ND * np.exp(-q * ND * x**2 / (2 * eps * Vt))
    holes = ni**2 * np.exp(V / Vt) / electrons
    rate = ni**2 * np.expm1(V / Vt) / (tau * (electrons + holes + 2 * ni))
    ratio = q * area * trapezoid(rate, x) / diode_current(V)
    level_drop = (-np.expm1(-V / Vt)) * trapezoid(holes[0] / holes, x) / L
    return width, ratio, level_drop


Vf, Vr = 0.10, -0.10
If = diode_current(Vf)
width0 = depletion(0.0001)[0]
gr_zero = depletion(0.0001)[1]
gr_forward = depletion(Vf)[1]
gr_reverse = depletion(Vr)[1]
level_drop = depletion(Vf)[2]
field = 2 * (Vbi - Vr) / depletion(Vr)[0] / 1e6
series_R = base / (q * ND * mu_n * area)
series_error = If * series_R / Vt
injection = p0 * np.exp(Vf / Vt) / ND
base_error = 1 - np.tanh(base / L)
electron_ratio = (ND / NA) * np.sqrt(mu_n_pside * Vt / tau_n) / (D / L)
degeneracy = ND / Nc / 2**1.5
frequency = 1e3
root = np.sqrt(1 + 2j * np.pi * frequency * tau).real
freq_error = 4 * k * T * conductance(Vf) * (root - 1) / diode_noise(Vf)
T2 = T + 10
gap0 = gap + gap_slope * T
heat_factor = (T2 / T)**3 * np.exp(gap0 * q / k * (1 / T - 1 / T2))
for effect in (gr_zero, gr_forward, series_error, injection, base_error,
               electron_ratio, degeneracy, freq_error, level_drop):
    assert 0 <= effect < 0.05
assert gr_reverse < 0.10
assert field < break_field and Vbi - Vr < gap
V_one = Vt * np.log1p(2 / 0.01)
assert np.isclose(diode_noise(V_one) / (2 * q * diode_current(V_one)), 1.01)
S_unit = q**2 * const.physical_constants["Hartree energy"][0] / const.hbar

print("TESTS")
print(f"Simulated noise / two-stream formula: {simulated_ratio:.4f}")
print(f"Lattice L/spacing=100, all crossings / true noise, V=0: {gross_noise/zero_noise:.1f}")
print(f"Lattice / diffusion noise, omega*tau=3, v=2: {noise_w/diffusion_noise:.4f}")
print("GERMANIUM DIODE: rough typical inputs")
print(f"Temperature: {T:.0f} K; kT: {Vt:.5f} eV")
print(f"Intrinsic density: {ni:.1e} cm^-3")
print(f"Base donors: {ND:.1e} cm^-3; p+ acceptors: {NA:.1e} cm^-3")
print(f"Base mobilities, hole / electron: {mu_p:.0f} / {mu_n:.0f} cm2/Vs")
print(f"Hole lifetime: {tau*1e6:.1f} us; area: {area:.1e} cm2")
print(f"Base thickness: {base*1e4:.0f} um; relative permittivity: {eps_r:.0f}")
print(f"p+ electron mobility: {mu_n_pside:.0f} cm2/Vs; lifetime: {tau_n*1e6:.1f} us")
print(f"Gap: {gap:.2f} eV; linear gap decrease: {gap_slope:.1e} eV/K")
print(f"Conduction-band density of states: {Nc:.1e} cm^-3")
print("RESULTS")
print(f"Hole diffusivity: {D:.2f} cm2/s; diffusion length: {L*1e4:.1f} um")
print(f"Equilibrium hole density: {p0:.2e} cm^-3")
print(f"Saturation current I0: {I0*1e9:.2f} nA")
print(f"Reverse event rate I0/q: {I0/q:.3e} s^-1")
print(f"Forward event rate at 0.10 V: {I0/q*np.exp(Vf/Vt):.3e} s^-1")
for V in biases:
    I, G, S = diode_current(V), conductance(V), diode_noise(V)
    print(f"V={V:+.3f} V: I={I*1e9:.2f} nA, G={G*1e6:.4f} uS, S={S:.4e} A^2/Hz")
    print(f"  4kTG={4*k*T*G:.4e}, 2q|I|={2*q*abs(I):.4e} A^2/Hz")
print(f"Root noise at 0 V: {np.sqrt(diode_noise(0))*1e15:.1f} fA/sqrt(Hz)")
print(f"Root noise at 0.10 V: {np.sqrt(diode_noise(Vf))*1e15:.1f} fA/sqrt(Hz)")
print(f"Open-circuit voltage noise at 0 V: {np.sqrt(diode_noise(0))/conductance(0)*1e9:.1f} nV/sqrt(Hz)")
print(f"S/(2qI) at 0.10 V: {diode_noise(Vf)/(2*q*If):.4f}")
print(f"Bias where S exceeds 2qI by 1%: {V_one:.4f} V")
print(f"S at 0 V and 0.10 V: {diode_noise(0)/S_unit:.3e}, {diode_noise(Vf)/S_unit:.3e} a.u.")
print("NEGLECTED EFFECTS (depletion layer estimated without hole spillover)")
print(f"Built-in voltage: {Vbi:.3f} V; zero-bias depletion width: {width0*1e7:.0f} nm")
print(f"Depletion recombination / diffusion conductance, 0 V: {100*gr_zero:.2f} %")
print(f"Depletion / diffusion current, +0.10 V: {100*gr_forward:.2f} %")
print(f"Depletion / diffusion current, -0.10 V: {100*gr_reverse:.2f} %")
print(f"Quasi-Fermi drop / kT at 0.10 V: {100*level_drop:.3f} %")
print(f"Series resistance if electrons carry all the current: {series_R:.1f} ohm; drop/(kT/q) at 0.10 V: {100*series_error:.2f} %")
print(f"Injected holes / donors at 0.10 V: {100*injection:.2f} %")
print(f"I0 reduction, finite base with reflecting back: {100*base_error:.2f} %")
print(f"Electron / hole saturation current, p+ layer much thicker than electron diffusion length: {100*electron_ratio:.2f} %")
print(f"Base degeneracy correction: {100*degeneracy:.4f} %")
print(f"Long-base noise increase at {frequency/1e3:.0f} kHz, 0.10 V: {100*freq_error:.3f} %")
print(f"I0 factor for +10 K (D and lifetime fixed): {heat_factor:.2f}")
print(f"Peak field at -0.10 V if hole spillover is ignored (far too low): {field:.4f} MV/cm; rough breakdown: {break_field:.1f} MV/cm")
print(f"Band bending at -0.10 V: {Vbi-Vr:.3f} eV; gap: {gap:.2f} eV")
print("checks complete")
```

Output:

```
TESTS
Simulated noise / two-stream formula: 0.9931
Lattice L/spacing=100, all crossings / true noise, V=0: 100.5
Lattice / diffusion noise, omega*tau=3, v=2: 0.9986
GERMANIUM DIODE: rough typical inputs
Temperature: 300 K; kT: 0.02585 eV
Intrinsic density: 2.0e+13 cm^-3
Base donors: 1.0e+15 cm^-3; p+ acceptors: 1.0e+18 cm^-3
Base mobilities, hole / electron: 1800 / 3900 cm2/Vs
Hole lifetime: 10.0 us; area: 1.0e-03 cm2
Base thickness: 500 um; relative permittivity: 16
p+ electron mobility: 2000 cm2/Vs; lifetime: 0.1 us
Gap: 0.66 eV; linear gap decrease: 4.0e-04 eV/K
Conduction-band density of states: 1.0e+19 cm^-3
RESULTS
Hole diffusivity: 46.53 cm2/s; diffusion length: 215.7 um
Equilibrium hole density: 4.00e+11 cm^-3
Saturation current I0: 138.25 nA
Reverse event rate I0/q: 8.629e+11 s^-1
Forward event rate at 0.10 V: 4.129e+13 s^-1
V=-0.100 V: I=-135.36 nA, G=0.1117 uS, S=4.5225e-26 A^2/Hz
  4kTG=1.8514e-27, 2q|I|=4.3373e-26 A^2/Hz
V=+0.000 V: I=0.00 nA, G=5.3476 uS, S=8.8598e-26 A^2/Hz
  4kTG=8.8598e-26, 2q|I|=0.0000e+00 A^2/Hz
V=+0.025 V: I=225.36 nA, G=14.0650 uS, S=1.6081e-25 A^2/Hz
  4kTG=2.3303e-25, 2q|I|=7.2214e-26 A^2/Hz
V=+0.050 V: I=818.10 nA, G=36.9933 uS, S=3.5075e-25 A^2/Hz
  4kTG=6.1290e-25, 2q|I|=2.6215e-25 A^2/Hz
V=+0.100 V: I=6477.51 nA, G=255.9090 uS, S=2.1642e-24 A^2/Hz
  4kTG=4.2398e-24, 2q|I|=2.0756e-24 A^2/Hz
Root noise at 0 V: 297.7 fA/sqrt(Hz)
Root noise at 0.10 V: 1471.1 fA/sqrt(Hz)
Open-circuit voltage noise at 0 V: 55.7 nV/sqrt(Hz)
S/(2qI) at 0.10 V: 1.0427
Bias where S exceeds 2qI by 1%: 0.1371 V
S at 0 V and 0.10 V: 8.349e-05, 2.039e-03 a.u.
NEGLECTED EFFECTS (depletion layer estimated without hole spillover)
Built-in voltage: 0.381 V; zero-bias depletion width: 821 nm
Depletion recombination / diffusion conductance, 0 V: 1.37 %
Depletion / diffusion current, +0.10 V: 0.39 %
Depletion / diffusion current, -0.10 V: 2.95 %
Quasi-Fermi drop / kT at 0.10 V: 0.086 %
Series resistance if electrons carry all the current: 80.0 ohm; drop/(kT/q) at 0.10 V: 2.00 %
Injected holes / donors at 0.10 V: 1.91 %
I0 reduction, finite base with reflecting back: 1.92 %
Electron / hole saturation current, p+ layer much thicker than electron diffusion length: 1.05 %
Base degeneracy correction: 0.0035 %
Long-base noise increase at 1 kHz, 0.10 V: 0.097 %
I0 factor for +10 K (D and lifetime fixed): 2.92
Peak field at -0.10 V if hole spillover is ignored (far too low): 0.0104 MV/cm; rough breakdown: 0.1 MV/cm
Band bending at -0.10 V: 0.481 eV; gap: 0.66 eV
checks complete
```
